# Weighted Trajectory Splitting for Deep Implant Tails: Unbiased, Conditionally Efficient: test program

```python
"""Weighted trajectory splitting for the deep tail of an implanted profile.

Result under test: splitting an ion into R copies of weight 1/R at the first
passage of fixed depths leaves every mean unchanged. Per source ion,
    variance V = sum_k v_k / N_k,     cost C = sum_k N_k c_k,
where segment k lies between first passages of successive depths,
v_k = analogue variance arising in segment k, c_k = mean analogue flights in
segment k, N_k = product of the splitting factors up to depth k.
The equal-cost gain is (analogue V*C)/(split V*C). It is at least 1 if each
factor lies between 1 and rho_k = (v_k/c_k)/(v_(k-1)/c_(k-1)).

Model: depth unit 2.5 nm, energy unit 0.5 keV, flight length 5 nm.
Directions: 0 channelled (cosine 1), 1 oblique inward (1/2), 2 outward (-1/2).
Three roads: forward flux sweep, backward moment recursion, Monte Carlo.
"""
import numpy as np

DEPTH_UNIT = 2.5      # nm
ENERGY_UNIT = 0.5     # keV
E0 = 40               # initial energy in energy units
STEP = np.array([2, 1, -1])
LOSS = [[(1, 1.0)],
        [(1, 0.3), (2, 0.3), (4, 0.4)],
        [(1, 0.3), (2, 0.3), (4, 0.4)]]
DECHANNEL = 0.2       # dechannelling probability per flight at full energy
LEVELS = np.array([12, 24, 36, 48, 56])
TAIL = 64
SHALLOW = 8
DOSE = 1e15           # ions per cm^2
BIN = 4               # depth units per histogram bin
K = len(LEVELS)
NZ = 2 * E0 + 1
DEPTHS = np.arange(NZ)
PASSED = np.searchsorted(LEVELS, DEPTHS, side="right")
assert np.diff(LEVELS).min() > STEP.max()   # one flight passes one level at most

# TURN[e, m, n]: probability of direction n after m, at remaining energy e
TURN = np.zeros((E0 + 1, 3, 3))
for energy in range(1, E0 + 1):
    d = min(0.9, DECHANNEL * np.sqrt(E0 / energy))
    TURN[energy] = [[1 - d, 0.9 * d, 0.1 * d],
                    [0.05, 0.75, 0.20],
                    [0.00, 0.30, 0.70]]


def family_moments(N, score):
    """Backward recursion: mean for every state; family variance and cost."""
    N = np.asarray(N, float)
    shape = (E0 + 1, K + 1, NZ, 3)
    m1, m2, cost = np.zeros(shape), np.zeros(shape), np.zeros(shape)
    levels = np.arange(K + 1)[:, None]
    for e in range(1, E0 + 1):
        for m in range(3):
            target = DEPTHS + STEP[m]
            inside = (target >= 0).astype(float)
            z = np.clip(target, 0, NZ - 1)
            new_level = np.maximum(levels, PASSED[z][None, :])
            R = N[new_level] / N[levels]
            cost[e, :, :, m] = 1.0
            for q, prob in LOSS[m]:
                f = e - q
                if f <= 0:
                    m1[e, :, :, m] += prob * inside * score[z]
                    m2[e, :, :, m] += prob * inside * score[z]**2
                    continue
                a, b = m1[f][new_level, z], m2[f][new_level, z]
                c, turn, r = cost[f][new_level, z], TURN[f, m], R[..., None]
                m1[e, :, :, m] += prob * inside * (a @ turn)
                m2[e, :, :, m] += prob * inside * ((b / r + (1 - 1 / r) * a**2) @ turn)
                cost[e, :, :, m] += prob * inside * R * (c @ turn)
    mean = m1[E0, 0, 0, 0]
    return m1[:, 0], m2[E0, 0, 0, 0] - mean**2, cost[E0, 0, 0, 0]


def forward_sweep(h, score):
    """Analogue probability flux: profile, escape, reach, v_k and c_k."""
    F = np.zeros((E0 + 1, K + 1, NZ, 3))
    F[E0, 0, 0, 0] = 1.0
    entry_square, reach = np.zeros(K + 2), np.zeros(K + 1)
    end_square, flights = np.zeros(K + 1), np.zeros(K + 1)
    profile, escaped = np.zeros(NZ), 0.0
    entry_square[0], reach[0] = h[E0, 0, 0]**2, 1.0
    for e in range(E0, 0, -1):
        flights += F[e].sum(axis=(1, 2))
        for k, z, m in np.argwhere(F[e] > 0):
            present = F[e, k, z, m]
            znew = z + STEP[m]
            if znew < 0:
                escaped += present
                continue
            for q, prob in LOSS[m]:
                f = e - q
                if f <= 0:
                    profile[znew] += present * prob
                    end_square[k] += present * prob * score[znew]**2
                    continue
                knew = max(k, PASSED[znew])
                for n in range(3):
                    part = present * prob * TURN[f, m, n]
                    F[f, knew, znew, n] += part
                    if knew > k:
                        reach[knew] += part
                        entry_square[knew] += part * h[f, znew, n]**2
    v = entry_square[1:] + end_square - entry_square[:-1]
    return profile, escaped, reach, v, flights


def simulate(n, N, rng):
    """Monte Carlo; returns family, depth, weight of stops and family costs."""
    N = np.asarray(N, int)
    fam = np.arange(n)
    e, z = np.full(n, E0), np.zeros(n, int)
    m, k, w = np.zeros(n, int), np.zeros(n, int), np.ones(n)
    family_cost = np.zeros(n)
    stops = []
    while fam.size:
        family_cost += np.bincount(fam, minlength=n)
        z = z + STEP[m]
        u = rng.random(fam.size)
        oblique_loss = np.where(u < 0.3, 1, np.where(u < 0.6, 2, 4))
        e = e - np.where(m == 0, 1, oblique_loss)
        done = (z >= 0) & (e <= 0)
        stops.append((fam[done], z[done], w[done]))
        go = (z >= 0) & (e > 0)
        fam, e, z, m, k, w = (x[go] for x in (fam, e, z, m, k, w))
        if not fam.size:
            break
        cumulative = np.cumsum(TURN[e, m], axis=1)
        u = rng.random(fam.size)
        m = (u >= cumulative[:, 0]).astype(int) + (u >= cumulative[:, 1])
        knew = np.maximum(k, PASSED[z])
        copies = N[knew] // N[k]
        w, k = w / copies, knew
        fam, e, z, m, k, w = (np.repeat(x, copies) for x in (fam, e, z, m, k, w))
    f, d, weight = (np.concatenate(x) for x in zip(*stops))
    return f, d, weight, family_cost


# Deterministic reference values of the model
tail_score = (DEPTHS >= TAIL).astype(float)
ones = np.ones(K + 1)
h, V_an, C_an = family_moments(ones, tail_score)
p = h[E0, 0, 0]
profile, escaped, reach, v, c = forward_sweep(h, tail_score)
assert abs(profile.sum() + escaped - 1) < 1e-12
assert abs(profile[TAIL:].sum() / p - 1) < 1e-10
assert abs(v.sum() / (p * (1 - p)) - 1) < 1e-9
assert abs(c.sum() / C_an - 1) < 1e-10

ratio = v / c
rho = ratio[1:] / ratio[:-1]
assert np.all(rho > 1)
R = np.maximum(1, np.rint(np.sqrt(rho))).astype(int)
N = np.concatenate(([1], np.cumprod(R)))


def gain(N, score=tail_score):
    mean_map, V1, C1 = family_moments(ones, score)
    _, V2, C2 = family_moments(N, score)
    return V1 * C1 / (V2 * C2)


_, V_sp, C_sp = family_moments(N, tail_score)
G = V_an * C_an / (V_sp * C_sp)
assert V_sp < V_an and G > 1

# Segment formulas against the second-moment recursion; sufficient condition
rng = np.random.default_rng(2718)
random_gains = []
for trial in range(12):
    factors = rho**rng.random(K)
    Nt = np.concatenate(([1.0], np.cumprod(factors)))
    _, Vt, Ct = family_moments(Nt, tail_score)
    assert abs(np.sum(v / Nt) / Vt - 1) < 1e-7
    assert abs(np.sum(c * Nt) / Ct - 1) < 1e-9
    random_gains.append(V_an * C_an / (Vt * Ct))
assert min(random_gains) > 1

# Optimum: bound reached by the stated factors, worse after any disturbance
bound = np.sum(np.sqrt(v * c))**2
N_opt = np.sqrt(ratio / ratio[0])
_, Vo, Co = family_moments(N_opt, tail_score)
assert abs(Vo * Co / bound - 1) < 1e-7
for j in range(1, K + 1):
    for change in (0.7, 1.4):
        Nd = N_opt.copy()
        Nd[j] *= change
        _, Vd, Cd = family_moments(Nd, tail_score)
        assert Vd * Cd > bound
G_opt = V_an * C_an / bound

# Two cases in which splitting must lose at equal cost
G_excess = gain(100.0**np.arange(K + 1))
G_shallow = gain(N, (DEPTHS < SHALLOW).astype(float))
assert G_excess < 1 and G_shallow < 1

# Weighted Monte Carlo and analogue Monte Carlo with the same flight budget
n_sp = 40000
fam, dep, wt, fcost = simulate(n_sp, N, rng)
deep = dep >= TAIL
X = np.bincount(fam[deep], wt[deep], minlength=n_sp)
est_sp, var_sp = X.mean(), X.var(ddof=1)
se_sp = np.sqrt(var_sp / n_sp)
assert abs(est_sp - p) < 5 * se_sp
se_var = np.sqrt((np.mean((X - est_sp)**4) - var_sp**2) / n_sp)
assert se_var < 0.2 * V_sp and abs(var_sp - V_sp) < 5 * se_var
assert abs(fcost.mean() - C_sp) < 5 * fcost.std() / np.sqrt(n_sp)
naive_var = np.sum(wt[deep]**2) / n_sp
assert var_sp > naive_var

n_an = int(round(fcost.sum() / C_an))
fam_a, dep_a, wt_a, fcost_a = simulate(n_an, ones, rng)
hits = int(np.sum(dep_a >= TAIL))
se_an = np.sqrt(p * (1 - p) / n_an)
assert abs(hits / n_an - p) < 5 * se_an
assert abs(fcost_a.sum() / fcost.sum() - 1) < 0.02

# Whole profile, bin by bin, with family-based errors
checked, worst, rows = 0, 0.0, []
to_conc = DOSE / (BIN * DEPTH_UNIT * 1e-7)
for b in range(NZ // BIN):
    ref = profile[b * BIN:(b + 1) * BIN].sum()
    sel = dep // BIN == b
    Y = np.bincount(fam[sel], wt[sel], minlength=n_sp)
    err = Y.std(ddof=1) / np.sqrt(n_sp)
    if np.count_nonzero(Y) >= 100:
        deviation = abs(Y.mean() - ref) / err
        assert deviation < 5
        worst, checked = max(worst, deviation), checked + 1
    if b in (5, 11, 16):
        count = int(np.sum(dep_a // BIN == b))
        rows.append((b, ref, Y.mean(), err, count))
assert checked >= 12

print(f"initial energy {E0*ENERGY_UNIT:.1f} keV, flight {2*DEPTH_UNIT:.1f} nm")
print(f"tail starts at {TAIL*DEPTH_UNIT:.0f} nm; dose {DOSE:.1e} cm^-2")
mean_depth = DEPTH_UNIT * np.sum(DEPTHS * profile) / profile.sum()
print(f"mean depth of stopped ions {mean_depth:.2f} nm")
print(f"escaped fraction {escaped:.4f}")
print(f"tail probability, backward recursion {p:.4e}")
print("segment: start nm, reach prob, v_k, c_k flights, N_k")
for k in range(K + 1):
    start = 0 if k == 0 else LEVELS[k - 1] * DEPTH_UNIT
    print(f" {k}: {start:.0f}, {reach[k]:.4e}, {v[k]:.4e}, {c[k]:.4e}, {N[k]}")
print("level: rho_k, sqrt(rho_k), factor R_k used")
for k in range(K):
    print(f" {k+1}: {rho[k]:.3f}, {np.sqrt(rho[k]):.3f}, {R[k]}")
print(f"variance per source ion, analogue {V_an:.4e}")
print(f"variance per source ion, split {V_sp:.4e}")
print(f"flights per source ion, analogue {C_an:.3f}")
print(f"flights per source ion, split {C_sp:.3f}")
print(f"equal-cost variance gain, computed {G:.2f}")
print(f"largest gain for these levels, real factors {G_opt:.2f}")
print(f"smallest gain in 12 random allowed cases {min(random_gains):.2f}")
print(f"gain with 100-fold splitting everywhere {G_excess:.3e}")
print(f"gain for stops shallower than {SHALLOW*DEPTH_UNIT:.0f} nm: {G_shallow:.3f}")
print(f"split run: {n_sp} source ions, {fcost.sum():.0f} flights")
print(f"split tail estimate {est_sp:.4e} +- {se_sp:.1e}")
print(f"split sample variance {var_sp:.4e} +- {se_var:.1e}")
print(f"families scoring in tail {np.count_nonzero(X)}")
print(f"tail copies recorded {int(deep.sum())}")
print(f"family variance / naive copy variance {var_sp/naive_var:.2f}")
print(f"analogue run: {n_an} ions, {fcost_a.sum():.0f} flights")
print(f"analogue tail hits {hits}, estimate {hits/n_an:.4e}")
print(f"predicted relative error, analogue {100*se_an/p:.1f} %")
print(f"predicted relative error, split {100*np.sqrt(V_sp/n_sp)/p:.2f} %")
print("bin nm: sweep, split +- error (cm^-3), analogue hits, cm^-3")
for b, ref, val, err, count in rows:
    low = b * BIN * DEPTH_UNIT
    print(f" {low:.0f}-{low+BIN*DEPTH_UNIT:.0f}: {ref*to_conc:.3e}, "
          f"{val*to_conc:.3e} +- {err*to_conc:.1e}, "
          f"{count}, {count/n_an*to_conc:.3e}")
print(f"bins checked {checked}, largest deviation {worst:.2f} standard errors")
print("tests ok")
```

Running it gives:

```
initial energy 20.0 keV, flight 5.0 nm
tail starts at 160 nm; dose 1.0e+15 cm^-2
mean depth of stopped ions 43.16 nm
escaped fraction 0.0921
tail probability, backward recursion 1.5334e-04
segment: start nm, reach prob, v_k, c_k flights, N_k
 0: 0, 1.0000e+00, 6.4610e-08, 1.0343e+01, 1
 1: 30, 7.1055e-01, 2.9219e-07, 6.8142e+00, 3
 2: 60, 2.3875e-01, 1.5961e-06, 1.7847e+00, 15
 3: 90, 5.0954e-02, 1.1508e-05, 3.0927e-01, 90
 4: 120, 6.8129e-03, 4.5614e-05, 2.9028e-02, 540
 5: 140, 1.2341e-03, 9.4237e-05, 4.7960e-03, 2160
level: rho_k, sqrt(rho_k), factor R_k used
 1: 6.864, 2.620, 3
 2: 20.858, 4.567, 5
 3: 41.608, 6.450, 6
 4: 42.228, 6.498, 6
 5: 12.504, 3.536, 4
variance per source ion, analogue 1.5331e-04
variance per source ion, split 5.2438e-07
flights per source ion, analogue 19.285
flights per source ion, split 111.424
equal-cost variance gain, computed 50.60
largest gain for these levels, real factors 50.84
smallest gain in 12 random allowed cases 8.30
gain with 100-fold splitting everywhere 8.531e-04
gain for stops shallower than 20 nm: 0.199
split run: 40000 source ions, 4364561 flights
split tail estimate 1.4703e-04 +- 3.5e-06
split sample variance 4.9369e-07 +- 1.8e-08
families scoring in tail 2690
tail copies recorded 12703
family variance / naive copy variance 7.25
analogue run: 226319 ions, 4366851 flights
analogue tail hits 38, estimate 1.6790e-04
predicted relative error, analogue 17.0 %
predicted relative error, split 2.36 %
bin nm: sweep, split +- error (cm^-3), analogue hits, cm^-3
 50-60: 1.109e+20, 1.114e+20 +- 9.2e+17, 25285, 1.117e+20
 110-120: 6.939e+18, 6.774e+18 +- 9.3e+16, 1552, 6.858e+18
 160-170: 1.126e+17, 1.085e+17 +- 2.6e+15, 22, 9.721e+16
bins checked 19, largest deviation 3.50 standard errors
tests ok
```
